# Dispersion correction of an inverse-cube absorption edge

A shell that absorbs X-rays above a threshold energy also changes the phase of the scattered wave, below the threshold as well as above it. For a shell of oscillator strength $g$ whose absorption cross-section is zero below the edge energy $E_k$ and falls as $E^{-3}$ above it, the dispersion correction is

$$f'(E)=g\left(\frac{E_k}{E}\right)^2\ln\left|1-\left(\frac{E}{E_k}\right)^2\right| .$$

## Conventions and premises

Fields vary as $e^{-i\omega t}$, and $E=\hbar\omega$ is the photon energy. The shell responds as an electric dipole $p=\alpha(\omega)\mathcal E$ to the field $\mathcal E$.

A free electron obeys $m\ddot x=-e\mathcal E$. Hence $x=e\mathcal E/(m\omega^2)$, and its dipole is $-ex=-e^2\mathcal E/(m\omega^2)$. The scattering amplitude of the shell, counted in free electrons, is therefore

$$F=-\frac{m\omega^2}{e^2}\,\alpha(\omega),\qquad F=g+f'-if'' .$$

The second relation defines the real functions $f'$ and $f''$ on the real energy axis. The premises are:

1. **Causality.** The dipole follows the field and never precedes it, so $\alpha$ is analytic in the upper half of the complex energy plane. Because the response in time is real, $\alpha(-E)=\alpha(E)^*$ on the real axis.
2. **Free response at high energy.** $F\to g$ uniformly as $|E|\to\infty$ in the closed upper half-plane. This defines $g$.
3. **Binding.** $\alpha(0)$ is finite, so $F(0)=0$.
4. **Edge shape.** The cross-section $\sigma$ is zero for $0<E<E_k$ and proportional to $E^{-3}$ for $E>E_k$. Singularities of $F$ on the real axis, at $\pm E_k$, are at most logarithmic.

## Step 1: from cross-section to $f''$

The mean absorbed power is $\tfrac12\omega\,|\mathcal E|^2\,\mathrm{Im}\,\alpha$, and the incident intensity is $\tfrac12\varepsilon_0c|\mathcal E|^2$. Their ratio is the cross-section. With $\mathrm{Im}\,\alpha=e^2f''/(m\omega^2)$,

$$\sigma=\frac{\omega\,\mathrm{Im}\,\alpha}{\varepsilon_0c}=\frac{e^2}{\varepsilon_0mc\,\omega}\,f'' .$$

Thus $f''$ is proportional to $E\sigma$. One power of energy is gained, and premise 4 becomes

$$f''(E)=A\left(\frac{E_k}{E}\right)^2\ \ (E>E_k),\qquad f''(E)=0\ \ (0<E<E_k),$$

with a constant $A$ still to be found.

## Step 2: the dispersion relation

Let $S=F-g=f'-if''$. It is analytic in the upper half-plane and vanishes at infinity. Integrate $S(z)/(z-E)$ along the real axis, passing above the point $E$ and above $\pm E_k$ on small semicircles, and close the path with a large upper semicircle. The total is zero by Cauchy's theorem.

- The large semicircle contributes nothing in the limit, because $S\to0$ uniformly.
- The small semicircles at $\pm E_k$ contribute nothing in the limit, because radius times logarithm tends to zero.
- The small semicircle at $E$ is run clockwise and contributes $-i\pi S(E)$.

Hence

$$S(E)=\frac{1}{i\pi}\,P\!\int_{-\infty}^{\infty}\frac{S(E')}{E'-E}\,dE',$$

where $P$ denotes the principal value. Since $\mathrm{Im}\,S=-f''$, the real part is

$$f'(E)=-\frac1\pi\,P\!\int_{-\infty}^{\infty}\frac{f''(E')}{E'-E}\,dE' .$$

Premise 1 gives $S(-E)=S(E)^*$, so $f''$ is odd. Folding the negative half of the axis onto the positive half adds $1/(E'+E)$ to $1/(E'-E)$. The sum is $2E'/(E'^2-E^2)$, and

$$f'(E)=\frac2\pi\,P\!\int_0^\infty\frac{E'f''(E')}{E^2-E'^2}\,dE' .$$

## Step 3: the height of the edge

At $E=0$ premise 3 requires $f'(0)=F(0)-g=-g$. The dispersion relation gives

$$f'(0)=-\frac2\pi\int_{E_k}^{\infty}\frac{A E_k^2}{E'^3}\,dE'=-\frac{A}{\pi}.$$

Therefore $A=\pi g$, and $f''=\pi g(E_k/E)^2$ above the edge.

## Step 4: the integral

Insert this $f''$ into the dispersion relation:

$$f'(E)=2gE_k^2\,P\!\int_{E_k}^{\infty}\frac{dE'}{E'(E^2-E'^2)} .$$

Set $s=(E_k/E')^2$ and $y=(E/E_k)^2$. Then $dE'/E'=-ds/(2s)$ and $E^2-E'^2=E_k^2(ys-1)/s$. The limits $E'=E_k$ and $E'=\infty$ become $s=1$ and $s=0$. The minus sign reverses the limits, which leaves

$$f'(E)=g\,P\!\int_0^1\frac{ds}{ys-1}.$$

An antiderivative of the integrand is $\ln|ys-1|/y$.

**Below the edge**, $0<y<1$, the denominator has no zero in the interval. The lower limit gives $\ln 1=0$, so $f'=g\ln(1-y)/y$.

**Above the edge**, $y>1$, the principal value removes the energies from $E-\delta$ to $E+\delta$. The ends of this gap have $ys_\pm=(1\pm\delta/E)^{-2}$, where $s_+<s_-$. The two remaining pieces add up to

$$\frac gy\left[\ln(y-1)+\ln\frac{1-ys_+}{ys_--1}\right].$$

Both $1-ys_+$ and $ys_--1$ equal $2\delta/E$ to first order in $\delta$. Their ratio tends to 1, and the second logarithm vanishes as $\delta\to0$.

Both cases are contained in

$$\boxed{f'(E)=g\left(\frac{E_k}{E}\right)^2\ln\left|1-\left(\frac{E}{E_k}\right)^2\right|}\qquad(E>0,\ E\ne E_k).$$

## Step 5: check by analytic continuation

Consider the complex function

$$S(z)=g\left(\frac{E_k}{z}\right)^2\ln\left(1-\frac{z^2}{E_k^2}\right)$$

with the principal logarithm. Its argument could be zero or negative only for real $z$ with $|z|\ge E_k$, so $S$ is analytic in the upper half-plane. It tends to zero at infinity and to $-g$ at $z=0$.

When $z$ approaches a real energy $E>E_k$ from above, the argument of the logarithm approaches the negative axis from below. The logarithm then has imaginary part $-\pi$, and

$$S(E)=f'(E)-i\pi g\left(\frac{E_k}{E}\right)^2 .$$

This returns the absorption of Step 3. Between zero and $E_k$ the function is real, so the absorption there is zero, as required.

## Shape of the correction

**Low energy.** For $0<y<1$ the series $\ln(1-y)/y=-(1+y/2+y^2/3+\dots)$ shows that $f'$ starts at $-g$ and falls steadily. In the low-energy limit the correction cancels the free-electron amplitude $g$.

**Near the edge.** Write $E=E_k(1+\epsilon)$. Then $1-y=-\epsilon(2+\epsilon)$, and

$$f'=\frac{g\ln\left[|\epsilon|(2+\epsilon)\right]}{(1+\epsilon)^2}\;\to\;g\ln(2|\epsilon|)\qquad(\epsilon\to0),$$

in the sense that the difference of the two sides tends to zero. In this limit, each tenfold reduction of the distance to the edge lowers $f'$ by $g\ln10$. The sharp step in absorption thus produces a logarithmic divergence on both sides.

**High energy.** Above the edge $f'$ crosses zero at $y=2$, that is, at $E=\sqrt2\,E_k$. With $q=y-1$, the condition $df'/dy=0$ reads $\ln q=1+1/q$. The left side rises with $q$ and the right side falls, so there is one solution, $q=$ 3.59. It lies at $E/E_k=$ 2.14, where $f'$ has its maximum $g/q=$ 0.278 $g$. Beyond it $f'$ decreases towards zero, because $\ln(y-1)/y\to0$.

## Numerical illustration: a scan across a germanium-type K edge

Take a model K shell with an assumed edge energy of 11100 eV and an assumed oscillator strength $g=$ 1.5. The scan visits points 100 eV and 10 eV from the edge on each side. The boxed formula and $f''$ from Step 3 give, in electrons per atom:

| Position | $f'$ | $g+f'$ | $f''$ |
|---|---:|---:|---:|
| 100 eV below | −6.14 | −4.64 | 0 |
| 10 eV below | −9.50 | −8.00 | 0 |
| 10 eV above | −9.46 | −7.96 | 4.70 |
| 100 eV above | −5.91 | −4.41 | 4.63 |

Moving from 100 eV to 10 eV below the edge changes $f'$ by −3.35; the limiting form $g\ln(2|\epsilon|)$ gives −3.45 for the same move. At all four points $g+f'$ is negative. Since $F=-m\omega^2\alpha/e^2$, the real part of $\alpha$ is then positive: the in-phase part of the K-shell dipole points along the field, opposite to the dipole of a free electron.